# Sum rules for canonical bands and the charge of weak hybridisation

## 1. Premises and conventions

- One atom per primitive cell at the sites of a Bravais lattice. Each site carries an atomic sphere of radius $w$ whose volume equals the cell volume.
- $Y_{lm}$ are orthonormal complex spherical harmonics, $Y_{lm}=N_{lm}P_l^m(\cos\theta)e^{im\phi}$ for $m\ge 0$, with
$$N_{lm}^2=\frac{2l+1}{4\pi}\frac{(l-m)!}{(l+m)!}.$$
- Orbital tails solve the Laplace equation. The head and the regular functions are
$$K_{lm}(\mathbf r)=\left(\frac wr\right)^{l+1}Y_{lm},\qquad J_{lm}(\mathbf r)=\frac{(r/w)^l}{2(2l+1)}Y_{lm}.$$
- The structure matrix $S(\mathbf R)$ expands, for $r<R$, a head centred at $-\mathbf R$ about the origin:
$$K_{lm}(\mathbf r+\mathbf R)=-\sum_{l'm'}J_{l'm'}(\mathbf r)\,S_{l'm',lm}(\mathbf R).$$
- The Bloch sum is $S(\mathbf k)=\sum_{\mathbf R\ne0}e^{-i\mathbf k\cdot\mathbf R}S(\mathbf R)$. Angle brackets denote the average over the Brillouin zone.
- In an orthonormal basis, for one spin,
$$H(\mathbf k)=C+\sqrt\Delta\,S(\mathbf k)\,[1-\gamma S(\mathbf k)]^{-1}\sqrt\Delta .$$
Here $C$ (band centre), $\Delta>0$ (width parameter) and $\gamma$ (distortion parameter) are diagonal and depend on $l$ alone. $C$ and $\Delta$ are energies; $\gamma$ and $S$ are dimensionless.

## 2. Structure matrix along the $z$ axis

Take $\mathbf R=R\hat{\mathbf z}$ and $m\ge0$. Define regular and irregular harmonics
$$U_l^m=\frac{r^lP_l^me^{im\phi}}{(l+m)!},\qquad V_l^m=\frac{(l-m)!\,P_l^me^{im\phi}}{r^{l+1}}.$$
The recurrences of the associated Legendre functions give
$$\partial_zU_l^m=U_{l-1}^m,\qquad \partial_zV_l^m=-V_{l+1}^m,\qquad U_{m-1}^m=0.$$

**Form of the expansion.** $V_l^m(\mathbf r+R\hat{\mathbf z})$ is harmonic for $r<R$ and has azimuthal factor $e^{im\phi}$. Hence
$$V_l^m(\mathbf r+R\hat{\mathbf z})=\sum_{l'\ge m}a_{l'}U_{l'}^m(\mathbf r).$$

**Coefficients.** Apply $\partial_z^{\,l'-m}$, set $z=0$, divide by $U_m^m$, and let the distance $\varrho$ from the axis go to zero.

- On the right, terms below $l'$ have been differentiated to zero. Terms above $l'$ vanish relative to $U_m^m$, because they carry extra powers of $\varrho$. What remains is $a_{l'}$.
- On the left stands $(-1)^{l'-m}V_\lambda^m/U_m^m$ with $\lambda=l+l'-m$, where $V_\lambda^m$ is taken at height $R$ above its centre.
- Near the positive axis, up to a phase common to all $l$,
$$P_\lambda^m\to\frac{(\lambda+m)!}{2^mm!(\lambda-m)!}\left(\frac{\varrho}{R}\right)^m,\qquad |U_m^m|=\frac{\varrho^m}{2^mm!}.$$
So $V_\lambda^m/U_m^m\to(\lambda+m)!/R^{\lambda+m+1}$.

Therefore
$$a_{l'}=(-1)^{l'-m}\frac{(l+l')!}{R^{l+l'+1}}.$$

**Normalisation.** Insert
$$K_{lm}=\frac{w^{l+1}N_{lm}}{(l-m)!}V_l^m,\qquad U_{l'}^m=\frac{2(2l'+1)w^{l'}}{N_{l'm}(l'+m)!}J_{l'm}.$$
With the ratio $N_{lm}/N_{l'm}$ written out, this gives
$$S_{l'm',lm}(R\hat{\mathbf z})=\delta_{mm'}(-1)^{l'+m+1}\frac{2\sqrt{(2l+1)(2l'+1)}\,(l+l')!}{\sqrt{(l+m)!(l-m)!(l'+m)!(l'-m)!}}\left(\frac wR\right)^{l+l'+1}.\tag{1}$$
Complex conjugation of the expansion gives the same value for $-m$.

**Other directions.** Let the rotation $Q$ take $\hat{\mathbf z}$ into $\mathbf R/R$. With the unitary rotation matrices $D^l$,
$$S_{l'l}(\mathbf R)=D^{l'}(Q)\,S_{l'l}(R\hat{\mathbf z})\,D^l(Q)^\dagger.\tag{2}$$

**Hermiticity.** Inversion gives $S_{l'l}(-\mathbf R)=(-1)^{l+l'}S_{l'l}(\mathbf R)$. Equations (1) and (2) give $S_{ll'}(\mathbf R)=(-1)^{l+l'}S_{l'l}(\mathbf R)^\dagger$. Together, $S_{ll'}(-\mathbf R)=S_{l'l}(\mathbf R)^\dagger$, so $S(\mathbf k)$ is Hermitian.

## 3. First sum rule: the trace

For $l'=l$ the trace is unchanged by the rotation in (2). From (1),
$$\operatorname{tr}S_{ll}(\mathbf R)=-2(2l+1)\left(\frac wR\right)^{2l+1}\sum_{m=-l}^{l}(-1)^{l+m}\binom{2l}{l+m}.$$
The sum is the binomial expansion of $(1-1)^{2l}$. It is 0 for $l>0$ and 1 for $l=0$. Every bond contributes zero for $l>0$, hence
$$\boxed{\operatorname{tr}S_{ll}(\mathbf k)=0\qquad(l>0)}$$

- For $l\ge2$ the lattice sum converges absolutely, and the rule holds at each $\mathbf k$.
- For $l=1$ every partial sum is traceless, so the rule holds wherever the lattice sum, taken in one order for all $m$, converges.

*Consequence.* For an unhybridised band with $\gamma_l=0$, $H_{ll}=C_l+\Delta_lS_{ll}$. The mean of its $2l+1$ energies at such a $\mathbf k$ is $C_l$.

## 4. Second sum rule: the squared elements

**One bond.** Equation (2) leaves $\sum_{mm'}|S_{l'm',lm}(\mathbf R)|^2$ unchanged. From (1) it equals
$$4(2l+1)(2l'+1)\left(\frac wR\right)^{2(l+l'+1)}\sum_m\frac{[(l+l')!]^2}{(l+m)!(l-m)!(l'+m)!(l'-m)!}.$$
Group the factorials in pairs:
$$\sum_m\binom{l+l'}{l+m}\binom{l+l'}{l-m}=\binom{2l+2l'}{2l}.$$
This is Vandermonde's identity, since the two lower indices add up to $2l$.

**Zone average.** Since $\langle e^{-i\mathbf k\cdot(\mathbf R-\mathbf R')}\rangle=\delta_{\mathbf R\mathbf R'}$, cross terms between different lattice vectors drop out. Thus
$$\boxed{M_{ll'}\equiv\Big\langle\sum_{mm'}|S_{l'm',lm}(\mathbf k)|^2\Big\rangle=A_{ll'}\Lambda_{l+l'+1}}\tag{3}$$
$$A_{ll'}=4(2l+1)(2l'+1)\frac{(2l+2l')!}{(2l)!(2l')!},\qquad \Lambda_p=\sum_{\mathbf R\ne0}\left(\frac wR\right)^{2p}.$$
The lattice sum is finite for $2p>3$, that is for $l+l'\ge1$. The Bloch sum then converges in the mean-square sense, which is what (3) needs.

*Check for dd.* Equation (1) gives the coefficients -60, 40 and -10 of $(w/R)^5$ for $|m|=0,1,2$. With weights 1, 2, 2 they add up to zero, and their squares add up to $A_{dd}=$ 7000.

*Consequence.* The root-mean-square spread of an unhybridised $l$ band ($l>0$, $\gamma_l=0$) about $C_l$ is $\Delta_l\sqrt{M_{ll}/(2l+1)}$.

## 5. Weight of $l'$ in a distant $l$ band

Keep two angular momenta, $l\ne l'$, and set $\gamma_l=0$. Let $b$ be a normalised eigenvector of $H$ with energy $E$.

**Potential function.** Define $u=(1-\gamma S)^{-1}\sqrt\Delta\,b$. Then $Hb=Eb$ becomes
$$(E-C)\Delta^{-1}(1-\gamma S)u=Su.$$
Collect the terms in $Su$. Where $\Delta+\gamma(E-C)\ne0$,
$$P(E)\,u=Su,\qquad P(E)=\frac{E-C}{\Delta+\gamma(E-C)}.\tag{4}$$
Going back to $b$ with $Su=Pu$,
$$b=\Delta^{-1/2}(1-\gamma P)u=\frac{\sqrt\Delta}{\Delta+\gamma(E-C)}\,u.\tag{5}$$

**Elimination.** The $l'$ rows of (4) give
$$u_{l'}=\left(1-\frac{S_{l'l'}}{P_{l'}}\right)^{-1}\frac{1}{P_{l'}}S_{l'l}u_l.$$
Equation (5) with $\gamma_l=0$ gives $u_l=\sqrt{\Delta_l}\,b_l$. In $b_{l'}$ the factor $\Delta_{l'}+\gamma_{l'}(E-C_{l'})$ cancels:
$$b_{l'}=\frac{\sqrt{\Delta_{l'}}}{E-C_{l'}}\left(1-\frac{S_{l'l'}}{P_{l'}(E)}\right)^{-1}S_{l'l}\sqrt{\Delta_l}\;b_l.\tag{6}$$

**Distant band.** The premises are:

1. $|E-C_l|\ll|C_l-C_{l'}|$ for the states of the $l$ band;
2. $S_{l'l'}/P_{l'}(C_l)$ is small compared with 1;
3. the resulting $l'$ admixture is small.

By premises 1 and 2, (6) becomes, to leading order,
$$b_{l'}=T\,b_l,\qquad T=\frac{\sqrt{\Delta_l\Delta_{l'}}}{C_l-C_{l'}}\,S_{l'l}(\mathbf k).$$
The same $T$ serves all $2l+1$ states of the band at one $\mathbf k$. At this order $\gamma_{l'}$ enters through premise 2 alone.

**Sum over the band.** Put the $l$ parts of the $2l+1$ eigenvectors into the columns of a square matrix $B$. The $l'$ parts are then $TB$. Orthonormality reads $B^\dagger(1+T^\dagger T)B=1$, so $BB^\dagger=(1+T^\dagger T)^{-1}$. The $l'$ weight of the band at $\mathbf k$ is
$$\operatorname{tr}(TBB^\dagger T^\dagger)=\operatorname{tr}\left[T^\dagger T(1+T^\dagger T)^{-1}\right].$$
By premise 3 its leading term is $\operatorname{tr}T^\dagger T$. Average over the zone and use (3):
$$\boxed{n_{l'}=\frac{\Delta_l\Delta_{l'}}{(C_l-C_{l'})^2}\,M_{ll'}}\tag{7}$$
This is the number of $l'$ electrons per atom and per spin held by the completely filled $l$ band. The mean $l'$ fraction of one of its states is $n_{l'}/(2l+1)$.

*Consequence.* The $l'$ weight summed over all states at one $\mathbf k$ is $2l'+1$, which is also the number of states in the $l'$ band. The $l'$ band therefore loses to $l$ character exactly what the $l$ band gains in $l'$ character.

## 6. Illustration: p character in the d band of Pd

**Lattice.** Pd is listed as fcc (compilation of Blaschke). With cube edge $a$, the sites are $\mathbf R=\tfrac a2(n_1,n_2,n_3)$ with $n_1+n_2+n_3$ even. The sphere volume is $a^3/4$, so $2w/a=(3/2\pi)^{1/3}$. The ratio $w/R$ contains no length, and $\Lambda_p$ is a number of the fcc lattice.

**Lattice sum.** Write
$$\frac1{n^{2p}}=\frac1{\Gamma(p)}\int_0^\infty t^{p-1}e^{-tn^2}dt,\qquad n^2=n_1^2+n_2^2+n_3^2.$$
Select the even sites with the factor $\tfrac12[1+(-1)^{n_1+n_2+n_3}]$. The triple sum factorises:
$$\Lambda_p=\left(\frac{3}{2\pi}\right)^{2p/3}\frac1{\Gamma(p)}\int_0^\infty t^{p-1}\left[\frac{\theta_+^3(t)+\theta_-^3(t)}2-1\right]dt,$$
$$\theta_\pm(t)=\sum_{j=-\infty}^{\infty}(\pm1)^je^{-tj^2}.$$
The $-1$ removes the site $\mathbf R=0$. Equation (3) then gives:

| Pair | $A_{ll'}$ | $\Lambda_{l+l'+1}$ | $M_{ll'}$ |
|---|---|---|---|
| pp | 216 | 0.412 | 89.0 |
| pd | 900 | 0.111 | 100 |
| dd | 7000 | 0.0327 | 229 |

**Parameters.** The potential parameters are assumed, so the weights below are those of a model fcc metal in the place of Pd:

- $\Delta_d=$ 0.25 eV and $\Delta_p=$ 1.5 eV;
- $C_p-C_d=$ 12 eV;
- $\gamma_p=$ 0.1 and $\gamma_d=0$.

The model keeps p and d orbitals and leaves out s.

**Premises of the distant band.** The sum rules supply root-mean-square measures for the first two premises and the mean weight for the third:

- d spread over band separation: $\Delta_d\sqrt{M_{dd}/5}\,/(C_p-C_d)=$ 0.14;
- p block: $|1/P_p(C_d)|\sqrt{M_{pp}/3}=$ 0.14, with $1/P_p(C_d)=\gamma_p-\Delta_p/(C_p-C_d)$;
- admixture per d state: $n_p/5=$ 0.052.

All three are below one fifth.

**Result.** Equation (7) gives
$$n_p=\frac{\Delta_p\Delta_d}{(C_p-C_d)^2}M_{pd}.$$
Its value is 0.26 p electrons per atom and per spin for a filled d band, or 0.52 per atom for both spins. The mean p character of a d-band state in this model is 5.2 %.